\section*{Classical Capture Barrier of Equal-Curvature Harmonic Oxide Traps}

\section{An electron beside an empty trap}

A transistor with a monolayer channel has its electrons within about a nanometre of the gate oxide. A defect in the oxide can take one of them and later give it back, and the drain current then jumps between two levels. The distance suggests that tunnelling alone sets the waiting time. But the atoms around an empty defect sit at positions that suit the empty state. Before an electron can enter without a change of total energy, thermal motion must bring the atoms to a geometry where the empty and occupied states are degenerate. The energy needed for this is the capture barrier.

Two total energies are compared, each a function of the atomic positions. The initial energy $V_i$ belongs to the empty trap plus an electron at the channel band edge. The final energy $V_f$ belongs to the occupied trap. Both include the electron, so their difference accounts for its whole change of energy.

Two assumptions are made now. The nuclei move classically, and the electronic coupling between the states is weak, so that the electron changes state where $V_i=V_f$ and the coupling does not noticeably reshape the curves.

\section{One coordinate, equal minima}

Let $q$ be one atomic coordinate, with the initial minimum at $q=0$ and the final one at $q=d>0$. Both wells have stiffness $K>0$, and for now their minima have equal energy:
\begin{equation}
V_i=\tfrac12Kq^2,\qquad V_f=\tfrac12K(q-d)^2 .
\end{equation}
Suppose the electron is transferred while the atoms stay at $q=0$. The occupied trap then lies above its own minimum by
\begin{equation}
\lambda=V_f(0)-V_f(d)=\tfrac12Kd^2 .
\end{equation}
This is the relaxation energy: it is released when the atoms move from $0$ to $d$ in the final state.

By symmetry the curves meet at $q=d/2$, where the energy is
\begin{equation}
V_i(d/2)=\tfrac12K\frac{d^2}{4}=\frac{\lambda}{4}.
\end{equation}
The barrier is a quarter of $\lambda$, because half the displacement costs a quarter of the harmonic energy. The atoms need not make the whole displacement before the electron moves.

\section{Unequal minima}

Now raise the final curve by the reaction energy $\Delta E$:
\begin{equation}
V_f=\tfrac12K(q-d)^2+\Delta E,\qquad
\Delta E=\min V_f-\min V_i .
\end{equation}
Positive $\Delta E$ means that capture is uphill. The relaxation energy is unchanged, since the constant cancels in $V_f(0)-V_f(d)$. Expanding the square gives the gap
\begin{align}
G(q)&=V_f-V_i\nonumber\\
&=\tfrac12Kq^2-Kdq+\tfrac12Kd^2+\Delta E-\tfrac12Kq^2\nonumber\\
&=\lambda+\Delta E-Kdq .
\end{align}
The quadratic terms cancel because the curvatures are equal. The gap is linear and has one zero. Using $Kd^2=2\lambda$,
\begin{equation}
\frac{q^*}{d}=\frac{\lambda+\Delta E}{Kd^2}
=\frac{\lambda+\Delta E}{2\lambda}\equiv s .
\end{equation}
The initial energy there is $\tfrac12Ks^2d^2=s^2\lambda$, so
\begin{equation}
\boxed{B=\frac{(\lambda+\Delta E)^2}{4\lambda}} .
\label{eq:B}
\end{equation}
One factor of $\lambda$ in the denominator survives because $s^2$ brings $\lambda^{-2}$ and the well energy brings $\lambda$.

Setting $\Delta E=0$ returns $\lambda/4$. For $|\Delta E|\ll\lambda$, expansion of the square gives
\begin{equation}
B=\frac{\lambda}{4}+\frac{\Delta E}{2}+\frac{\Delta E^2}{4\lambda},
\end{equation}
so about half of a small uphill step appears in the barrier. At $\Delta E=-\lambda$ the crossing is at the initial minimum and $B=0$. If $\lambda\to0$ at fixed nonzero $\Delta E$, the curves become parallel, the crossing moves away without limit and $B$ diverges.

\subsection{The way back}

Emission starts at the final minimum, whose energy is $\Delta E$. Its barrier is therefore
\begin{align}
B_{\rm em}&=B-\Delta E
=\frac{\lambda^2+2\lambda\Delta E+\Delta E^2-4\lambda\Delta E}{4\lambda}
\nonumber\\
&=\frac{(\lambda-\Delta E)^2}{4\lambda}.
\end{align}
This is the capture formula with the sign of $\Delta E$ reversed, as it must be when the two states exchange roles. Since $B-B_{\rm em}=\Delta E$, the ratio of the two Boltzmann factors is $e^{-\Delta E/kT}$, which is what detailed balance requires for a single band-edge state.

\section{Many coordinates}

A defect moves many atoms. Let $q$ and $d$ become vectors and $K$ a positive definite matrix, the same in both states:
\begin{align}
V_i&=\tfrac12q^{T}Kq,\\
V_f&=\tfrac12(q-d)^{T}K(q-d)+\Delta E,\\
\lambda&=\tfrac12d^{T}Kd>0 .
\end{align}
Equal curvature now means that the whole matrix is shared, including the directions of the normal modes. The quadratic terms cancel as before:
\begin{equation}
G(q)=\lambda+\Delta E-d^{T}Kq .
\label{eq:gap}
\end{equation}
The crossing is no longer a point but the plane $d^{T}Kq=\lambda+\Delta E$, and the barrier is the lowest value of $V_i$ on it. Because $K$ is positive definite, $a^{T}Kb$ is an inner product, and the Cauchy--Schwarz inequality gives
\begin{equation}
(d^{T}Kq)^2\le(d^{T}Kd)(q^{T}Kq)=(2\lambda)(2V_i).
\end{equation}
On the crossing plane the left side is $(\lambda+\Delta E)^2$, hence
\begin{equation}
V_i\ge\frac{(\lambda+\Delta E)^2}{4\lambda}.
\end{equation}
Equality requires $q$ to be parallel to $d$, and the plane condition then fixes $q=sd$. Equation~\eqref{eq:B} therefore survives with any number of modes; they enter through the total $\lambda$. Motion perpendicular to $d$, in the sense of this inner product, costs energy without changing the gap.

A direct constrained minimization tested this with a random coupled three-mode matrix, $\lambda=1.6$ eV and five reaction energies from $-2.4$ to $+2.4$ eV. The largest difference from the formula was $4\times10^{-14}$ eV.

\subsection{Is the crossing a pass between the wells?}

The gap has the values
\begin{equation}
G(0)=\lambda+\Delta E,\qquad G(d)=\Delta E-\lambda .
\end{equation}
For $|\Delta E|<\lambda$ these have opposite signs. Every continuous path between the minima must then cross the plane and reach at least the energy $B$. The straight path reaches no more on the lower of the two surfaces: $V_i$ rises up to the crossing, and $V_f$ falls after it. In this range $B$ is also the height of the pass on the lower surface.

For $\Delta E<-\lambda$ the final surface is already the lower one at the initial minimum, and it descends from there to $d$. With $\lambda=1.6$ eV and $\Delta E=-2.4$ eV, the highest point of the lower surface between the minima is at $-0.8$ eV, whereas the crossing is at $+0.1$ eV. With classical nuclei, a weakly coupled system still has to reach the crossing to change state. A strongly coupled one would follow the lower surface and meet no barrier, so the formula would fail. For $\Delta E>\lambda$ the crossing lies beyond the final minimum, a case that the spread of carrier energies changes.

\section{From a height to a rate}

A barrier matters through the probability of reaching it. At temperature $T$ the classical weight $e^{-V_i/kT}$ makes $q$ Gaussian, with zero mean and covariance $kTK^{-1}$. The gap~\eqref{eq:gap} is linear in $q$, so it is Gaussian too. Its mean is $\lambda+\Delta E$ and its variance is
\begin{equation}
\sigma_G^2=d^{T}K\,(kTK^{-1})\,Kd=kT\,d^{T}Kd=2\lambda kT .
\end{equation}
The probability density of zero gap follows:
\begin{align}
\rho_0&=\langle\delta(G)\rangle
=\frac{1}{\sqrt{2\pi\sigma_G^2}}
\exp\!\left[-\frac{(\lambda+\Delta E)^2}{2\sigma_G^2}\right]\nonumber\\
&=\frac{1}{\sqrt{4\pi\lambda kT}}\,e^{-B/kT}.
\label{eq:rho}
\end{align}
The factor 4 under $(\lambda+\Delta E)^2$ has come out again, now from twice the variance. In the golden rule, with an electronic matrix element $H$ that does not depend on $q$, the rate from one band-edge state is
\begin{equation}
k_{\rm cap}=\frac{2\pi}{\hbar}|H|^2\rho_0 .
\end{equation}
For $\lambda=1.6$ eV, $\Delta E=-0.05$ eV and 300 K, equation~\eqref{eq:rho} gives $6.85\times10^{-7}$ per eV. A Boltzmann integral over two modes, with the delta function replaced by a Gaussian of width 3 meV, gives $6.86\times10^{-7}$ per eV.

The prefactor slightly changes the slope of an Arrhenius plot. With $\beta=1/kT$ and constant $H$, $k_{\rm cap}\propto\beta^{1/2}e^{-\beta B}$, so
\begin{equation}
-\frac{d\ln k_{\rm cap}}{d\beta}=B-\frac{1}{2\beta}=B-\frac{kT}{2}.
\end{equation}
The measured slope and the barrier height are therefore different quantities even in the classical model.

\section{Electrons above the band edge}

The channel supplies a band of energies. An electron at energy $\varepsilon\ge0$ above the edge raises the initial state by $\varepsilon$, so its reaction energy is $\Delta E-\varepsilon$. Finding such an electron in a nondegenerate channel costs a further Boltzmann factor $e^{-\varepsilon/kT}$. The total activation energy is
\begin{equation}
A(\varepsilon)=\varepsilon+\frac{(\lambda+\Delta E-\varepsilon)^2}{4\lambda},
\end{equation}
with derivatives
\begin{align}
A'(\varepsilon)&=1-\frac{\lambda+\Delta E-\varepsilon}{2\lambda}
=\frac{\lambda-\Delta E+\varepsilon}{2\lambda},\\
A''(\varepsilon)&=\frac{1}{2\lambda}>0 .
\end{align}
If $\Delta E\le\lambda$, the slope is nowhere negative for $\varepsilon\ge0$. The minimum is at the band edge and equals $B$. If $\Delta E>\lambda$, the minimum is at $\varepsilon=\Delta E-\lambda$, provided that the band extends that far, and
\begin{equation}
A_{\min}=(\Delta E-\lambda)+\frac{(2\lambda)^2}{4\lambda}=\Delta E .
\end{equation}
For this electron the crossing is at the final minimum, so no energy is spent beyond that of the final state. With $\lambda=1.6$ eV and $\Delta E=2.4$ eV, the band-edge crossing costs 2.5 eV, while the cheapest route costs 2.4 eV. Equation~\eqref{eq:B} remains the barrier for a band-edge electron in both cases, but it gives the leading activation energy of the whole band only for $\Delta E\le\lambda$.

\section{A gate field moves the barrier}

A positive gate voltage lowers the electron's energy towards the gate. For a uniform oxide field $F$ and a trap at depth $x$ in the oxide, measured from the channel,
\begin{equation}
\Delta E(F)=\Delta E_0-u,\qquad u=eFx .
\end{equation}
The relaxation energy is held fixed. With $s_0=(\lambda+\Delta E_0)/(2\lambda)$ and $B_0=B(\Delta E_0)$, expansion gives
\begin{align}
B(F)&=\frac{(\lambda+\Delta E_0-u)^2}{4\lambda}\nonumber\\
&=B_0-s_0u+\frac{u^2}{4\lambda}.
\end{align}
The fraction $s_0$, which located the crossing, is also the fraction of a small level shift that reaches the barrier. The quadratic term reduces the gain as the crossing moves towards the initial minimum.

\subsection{A trap in SiO$_2$ beside MoS$_2$}

Take rough parameters for an electron trap in SiO$_2$ next to monolayer MoS$_2$: $\lambda=1.6$ eV, $\Delta E_0=0.35$ eV, $x=1$ nm, $F=4$ MV/cm and $T=300$ K, where $kT=0.02585$ eV. The field is $4\times10^8$ V/m, so
\begin{equation}
u=e(4\times10^8\,\mathrm{V/m})(10^{-9}\,\mathrm{m})=0.40\ \mathrm{eV}
\end{equation}
and $\Delta E=-0.05$ eV. The capture barriers are
\begin{align}
B_0&=\frac{(1.60+0.35)^2}{4(1.60)}\ \mathrm{eV}=0.594\ \mathrm{eV},\\
B&=\frac{(1.60-0.05)^2}{4(1.60)}\ \mathrm{eV}=0.375\ \mathrm{eV}.
\end{align}
The second is $6.01\times10^{-20}$ J. The linear term lowers the barrier by 0.244 eV and the quadratic term returns 0.025 eV, leaving a fall of 0.219 eV. Meanwhile the emission barrier rises from 0.244 to 0.425 eV. The fall of one and the rise of the other add up to the level shift of 0.40 eV.

With classical nuclei, and at fixed temperature, relaxation energy and electronic coupling, the capture rate per band-edge electron grows by
\begin{equation}
e^{(B_0-B)/kT}=e^{0.2188/0.02585}\approx4.7\times10^3 .
\end{equation}
The total capture rate also depends on how many electrons the gate brings into the channel, which this factor leaves out.

\section{What the example leaves out}

\subsection{Quantum nuclei}

Replace the classical mode by a quantum oscillator with an effective phonon energy $\hbar\omega$. Let $P_m$ be the thermal probability of its initial level $m$. Energy conservation, $m\hbar\omega=\Delta E+n\hbar\omega$, selects the final level $n$, and the counterpart of $\rho_0$ is
\begin{equation}
\rho_{\rm q}=\frac{1}{\hbar\omega}\sum_mP_m
|\langle n_f|m_i\rangle|^2,\qquad n=m-\frac{\Delta E}{\hbar\omega}.
\end{equation}
Dividing by $\hbar\omega$ spreads the discrete lines into a smooth density, a stand-in for a continuum of modes near that phonon energy. This holds when the modes are spread widely enough to wash out the lines; for the 50 meV example below, a spread of about 10\% is needed.

The classical limit can be tested by softening the phonon. At 300 K and $\Delta E=-0.05$ eV, $\ln(\rho_{\rm q}/\rho_0)$ is 0.314 for 25 meV and 0.080 for 12.5 meV. Halving the phonon energy reduces the logarithmic error by nearly four, as expected for a correction quadratic in $\hbar\omega$.

For the example I take $\hbar\omega=50$ meV, hence $\lambda/\hbar\omega=32$. The quantum rate is 3.3 times the classical one. Extending the sum from 70 to 100 initial levels changes it only at the rounding level. Between 300 and 400 K the apparent activation energy is 0.36 eV classically and 0.29 eV quantum mechanically. Reading the quantum slope as $B$ would thus underestimate the barrier of 0.375 eV by about 0.08 eV.

These numbers depend on which modes relax. SiO$_2$ also has stiffer Si--O stretching modes. Suppose that half of $\lambda$ belongs to a mode of 130 meV and half to the 50 meV mode, and that the discrete lines are smoothed by a Gaussian of standard deviation 20 meV. The quantum rate is then about 29 times the classical value of equation~\eqref{eq:rho}, or 27 times if the classical density is smoothed by the same Gaussian, and the apparent activation energy between 300 and 400 K falls to 0.19 eV. A 10 meV Gaussian gives about 34 times and 0.18 eV, but this is a resonance: the lines are no longer washed out, and $\Delta E=-50$ meV lies exactly on one. With that width the ratio drops to 23 at $\Delta E=-75$ meV. Spreading each phonon energy by 10 to 20\% instead gives 26 to 28 times and about 0.19 eV. A single effective phonon is therefore not a safe description of every oxide defect.

\subsection{Unequal curvatures}

In one coordinate let the initial stiffness be $r$ times the final one, with $\lambda$ still defined in the final well. For equal minima, the crossing between them obeys $\sqrt r\,q=d-q$. Thus $q=d/(1+\sqrt r)$, and
\begin{equation}
B=\frac{r\lambda}{(1+\sqrt r)^2},
\end{equation}
which returns $\lambda/4$ at $r=1$ and grows with $r$. At the example's $\Delta E=-0.05$ eV, numerical roots give 0.33 eV for $r=0.8$ and 0.41 eV for $r=1.2$, with $\lambda$ and $\Delta E$ held fixed. The Boltzmann factor changes by 5.1 and 0.25 respectively. A 20\% difference in stiffness thus matters somewhat more here than the quantum correction for a 50 meV phonon, a factor of 3.3; with stiffer modes the order can be reversed.

\subsection{The channel electrons}

If mobile electrons balance the whole oxide field, their density is $\epsilon F/e=8.6\times10^{12}$ cm$^{-2}$ for a relative permittivity of 3.9. With two valleys of mass $0.5m_0$, the Fermi level is 5 meV above the band edge, so the channel is mildly degenerate.

Electrons above the edge meet a lower barrier. For small $\varepsilon$ the reduction is $s\varepsilon$, with $s=0.484$ at this field. In a two-dimensional band with constant density of states, the Boltzmann average therefore raises the rate per electron by about
\begin{equation}
\int_0^\infty\frac{d\varepsilon}{kT}\,e^{-(1-s)\varepsilon/kT}
=\frac{1}{1-s}\approx1.9 .
\end{equation}
The integral with the full barrier also gives 1.9, and Fermi statistics gives 2.15. These factors assume classical nuclei and a coupling independent of $\varepsilon$.

\subsection{Tunnelling and coupling}

The electron must still tunnel through the oxide. For a rough band offset of 3.3 eV and oxide mass of $0.4m_0$, the semiclassical factor over 1 nm is $7.7\times10^{-6}$ without field and $1.1\times10^{-5}$ at 4 MV/cm. In this estimate, which keeps only the semiclassical exponent, the field multiplies the gain from the barrier by a further 1.4.

An electronic energy of 1 eV times the square root of the second factor gives a rough coupling scale of 3 meV. This is small beside the 375 meV barrier, so the coupling should reshape the crossing little. It does not prove that a single passage through the crossing rarely transfers the electron; that stronger condition is still assumed.

\subsection{Beside a real device}

The chosen $\lambda$ is meant as an electronvolt-scale value for a strongly relaxing oxide defect, not as a measurement of a particular one. The field is strong, about 0.4 of a rough breakdown field of 10 MV/cm. Real devices can break the assumption of a uniform field that starts at the channel. A layer resting on an oxide can leave a thin gap of low permittivity. Continuity of the displacement makes the field 3.9 times larger in an empty gap, and an effective width of 0.1 nm then adds 0.156 eV to the level shift. The barrier falls from 0.375 to 0.304 eV, which raises the Boltzmann factor 16 times; the extra tunnelling distance works against this gain, and a semiclassical estimate for 0.1 nm of vacuum, with a barrier of 3 to 4 eV, removes a factor of about 5 to 6, leaving a net gain near 3. An amorphous oxide also has a spread of trap parameters. From
\begin{equation}
\frac{\partial B}{\partial\lambda}
=\frac14\left(1-\frac{\Delta E^2}{\lambda^2}\right),\qquad
\frac{\partial B}{\partial\Delta E}=s,
\end{equation}
about a quarter of a small change in $\lambda$ and half of one in $\Delta E$ reach the barrier in this example. Capture times therefore spread exponentially even among traps at the same depth. The numerical output lists most of the values behind these estimates.

\section*{Values computed for the example and the checks}
\begin{verbatim}
relaxation energy: 1.60 eV
reaction energy without field: 0.350 eV
oxide field: 4.0 MV/cm; trap depth: 1.0 nm
field shift of trap level: 0.400 eV
reaction energy with field: -0.050 eV
temperature: 300 K; thermal energy: 0.02585 eV
crossing position q*/d without field: 0.6094
crossing position q*/d with field: 0.4844
capture barrier without field: 0.5941 eV
capture barrier with field: 0.3754 eV = 6.014 e-20 J
emission barrier without field: 0.2441 eV
emission barrier with field: 0.4254 eV
barrier fall, total: 0.2188 eV
barrier fall, linear part: 0.2438 eV
barrier fall, quadratic correction: 0.0250 eV
capture rate gain per electron from barrier: 4.730e+03
largest error, three-mode minimization: 4.2e-14 eV
gap density, formula: 6.8518e-07 per eV
gap density, quadrature: 6.8622e-07 per eV
lower-surface top at dE=-2.4 eV: -0.800 eV
crossing barrier at dE=-2.4 eV: 0.100 eV
crossing barrier at dE=+2.4 eV: 2.500 eV
cheapest total activation at dE=+2.4 eV: 2.400 eV
log quantum/classical, 25 meV phonon: 0.3142
log quantum/classical, 12.5 meV phonon: 0.0799
effective phonon energy: 50 meV; lam/hw: 32
quantum/classical rate at 300 K: 3.255
relative shift, 70 to 100 phonon levels: 2.2e-16
apparent activation 300-400 K, classical: 0.3605 eV
apparent activation 300-400 K, quantum: 0.2931 eV
barrier, initial stiffness 0.8 of final: 0.3335 eV
barrier, initial stiffness 1.2 of final: 0.4115 eV
rate factor, stiffness ratio 0.8: 5.06
rate factor, stiffness ratio 1.2: 0.248
channel mass: 0.5 m0; valleys: 2
oxide relative permittivity: 3.9
channel density: 8.62e+12 cm^-2
Fermi level above band edge: 5.2 meV
carrier-spread rate factor, Boltzmann: 1.89
carrier-spread rate factor, Fermi: 2.15
oxide mass: 0.4 m0; band offset: 3.3 eV
electron tunnelling factor, no field: 7.72e-06
electron tunnelling factor, with field: 1.11e-05
field gain of tunnelling factor: 1.44
coupling prefactor: 1.0 eV
rough coupling scale: 3.3 meV
effective low-permittivity gap: 0.1 nm
extra level shift from gap: 0.156 eV
capture barrier including gap: 0.3036 eV
rate factor from gap: 16.1
rough breakdown field: 10 MV/cm
field / breakdown field: 0.40
\end{verbatim}
